# Zero-point energy of dipole-coupled Drude oscillators from their polarisabilities: test program

```python
"""
Result under test: for harmonic (Drude) charges coupled by static dipole forces,
  (hbar/2) (sum of coupled mode frequencies - sum of bare frequencies)
     = (hbar / 2 pi) * integral_0^inf du  ln det[ 1 + A(iu) T ],
provided that all squared mode frequencies are positive.
A(iu): diagonal matrix of bare site polarisabilities sum q^2/m/(omega^2+u^2), C m^2/V
T:     dipole tensor (1 - 3 n n)/(4 pi eps0 R^3) between sites, zero on each site
Polarisability volume: alpha/(4 pi eps0), given in nm^3.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from pyscf import gto, scf

hbar, e_charge, m_e = const.hbar, const.e, const.m_e
four_pi_eps0 = 4 * np.pi * const.epsilon_0
nm, eV = 1e-9, const.e
meV = 1e-3 * eV


def dipole_tensor(sites):
    n = len(sites)
    T = np.zeros((3 * n, 3 * n))
    for i in range(n):
        for j in range(n):
            if i != j:
                d = sites[i] - sites[j]
                R = np.linalg.norm(d)
                block = (np.eye(3) - 3 * np.outer(d, d) / R**2) / (four_pi_eps0 * R**3)
                T[3*i:3*i+3, 3*j:3*j+3] = block
    return T


def drude_charge(volume_nm3, omega, mass):
    """Charge that gives the wanted static polarisability volume."""
    return omega * np.sqrt(four_pi_eps0 * volume_nm3 * nm**3 * mass)


def normal_modes(sites, site_of, charge, mass, omega):
    """Squared mode frequencies from the mechanical stiffness and mass matrices."""
    index = np.array([3 * s + a for s in site_of for a in range(3)])
    q, m, w = (np.repeat(x, 3) for x in (charge, mass, omega))
    stiffness = np.diag(m * w**2) + np.outer(q, q) * dipole_tensor(sites)[np.ix_(index, index)]
    return eigh(stiffness, np.diag(m), eigvals_only=True)


def mode_shift(system):
    squared = normal_modes(*system)
    assert squared.min() > 0, "unstable cluster"
    return 0.5 * hbar * (np.sqrt(squared).sum() - 3 * np.sum(system[4]))


def response_matrix(u, system, T):
    sites, site_of, charge, mass, omega = system
    alpha = np.zeros(len(sites))
    np.add.at(alpha, site_of, charge**2 / mass / (omega**2 + u**2))
    return np.repeat(alpha, 3)[:, None] * T


def log_det(u, system, T):
    return np.linalg.slogdet(np.eye(len(T)) + response_matrix(u, system, T))


nodes, weights = np.polynomial.legendre.leggauss(200)


def frequency_grid(system):
    scale = np.mean(system[4])
    return scale * (1 + nodes) / (1 - nodes), weights * 2 * scale / (1 - nodes)**2


def integral_shift(system):
    T = dipole_tensor(system[0])
    total = 0.0
    for u, du in zip(*frequency_grid(system)):
        sign, value = log_det(u, system, T)
        assert sign > 0
        total += du * value
    return hbar / (2 * np.pi) * total


def order_shift(system, n):
    T = dipole_tensor(system[0])
    total = sum(du * np.trace(np.linalg.matrix_power(response_matrix(u, system, T), n))
                for u, du in zip(*frequency_grid(system)))
    return hbar / (2 * np.pi) * (-1)**(n + 1) / n * total


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# ---- dipole tensor against the Coulomb energy of two displaced charges
separation = np.array([0.35, -0.28, 0.41]) * nm
h = 1e-3 * np.linalg.norm(separation)
T_pair = dipole_tensor(np.array([separation, np.zeros(3)]))[:3, 3:]
T_difference = np.zeros((3, 3))
for a in range(3):
    for b in range(3):
        for s1, s2 in itertools.product((1, -1), repeat=2):
            d = separation + s1 * h * np.eye(3)[a] - s2 * h * np.eye(3)[b]
            T_difference[a, b] += s1 * s2 / (four_pi_eps0 * np.linalg.norm(d)) / (4 * h * h)
assert np.max(np.abs(T_difference - T_pair)) < 1e-4 * np.max(np.abs(T_pair))

# ---- kernel integral, by quadrature
for big, small in ((1.7, 0.6), (0.3, 1.1), (2.0, 1.9)):
    value = quad(lambda u: np.log((big**2 + u*u) / (small**2 + u*u)), 0, np.inf)[0]
    assert abs(value - np.pi * (big - small)) < 1e-6

# ---- quantum ground state in a Fock basis against the integral (one axis, hbar = 1)
levels, w1, w2, strength = 24, 1.0, 1.6, -0.5
ladder = np.diag(np.sqrt(np.arange(1, levels)), 1)
position, number, unit = ladder + ladder.T, np.diag(np.arange(levels)), np.eye(levels)
H = (w1 * np.kron(number, unit) + w2 * np.kron(unit, number)
     + 0.5 * strength * np.sqrt(w1 * w2) * np.kron(position, position))
fock_shift = np.linalg.eigvalsh(H)[0]
fock_integral = quad(lambda u: np.log(1 - strength**2 * w1**2 * w2**2
                     / ((w1**2 + u*u) * (w2**2 + u*u))), 0, np.inf)[0] / (2 * np.pi)
assert abs(fock_shift - fock_integral) < 1e-7

# ---- irregular cluster with unequal oscillators
sites4 = np.array([[0, 0, 0], [0.42, 0, 0], [0.10, 0.45, 0], [0.15, 0.12, 0.50]]) * nm
omega4 = np.array([4.0, 5.5, 7.0, 9.0]) * eV / hbar
mass4 = np.array([1.0, 0.7, 1.4, 2.0]) * m_e
volume4 = np.array([0.010, 0.008, 0.006, 0.009])
cluster = (sites4, np.arange(4), drude_charge(volume4, omega4, mass4), mass4, omega4)
cluster_modes, cluster_integral = mode_shift(cluster), integral_shift(cluster)
assert close(cluster_integral, cluster_modes, 1e-9)

# ---- several oscillators on one site: many modes, small site determinant
site_of7 = np.array([0, 0, 1, 1, 2, 2, 3])
omega7 = np.array([4.0, 11.0, 5.0, 14.0, 6.0, 9.0, 8.0]) * eV / hbar
mass7 = np.array([1.0, 0.8, 1.3, 1.0, 0.6, 2.0, 1.0]) * m_e
volume7 = np.array([0.006, 0.003, 0.005, 0.002, 0.004, 0.004, 0.007])
multi = (sites4, site_of7, drude_charge(volume7, omega7, mass7), mass7, omega7)
multi_modes, multi_integral = mode_shift(multi), integral_shift(multi)
assert close(multi_integral, multi_modes, 1e-9)

# ---- tail of the integrand: doubling u divides it by sixteen
T4 = dipole_tensor(sites4)
u_far = 40 * omega4.max()
tail_ratio = log_det(u_far, cluster, T4)[1] / log_det(2 * u_far, cluster, T4)[1]
assert abs(tail_ratio / 16 - 1) < 1e-2

# ---- worked example: round values in the rough regime of free Mg atoms
volume, energy_quantum, spacing, temperature = 0.010, 4.5, 0.60, 800.0
omega0 = energy_quantum * eV / hbar


def equal_system(points_nm):
    n = len(points_nm)
    w, m = np.full(n, omega0), np.full(n, m_e)
    return np.array(points_nm, float) * nm, np.arange(n), drude_charge(volume, w, m), m, w


def pair_sum(points_nm):
    return sum(mode_shift(equal_system([p, q]))
               for p, q in itertools.combinations(points_nm, 2))


def triple_dipole(points_nm):
    p = np.array(points_nm, float)
    sides = [p[1] - p[0], p[2] - p[1], p[0] - p[2]]
    lengths = [np.linalg.norm(s) for s in sides]
    cosines = [-sides[k] @ sides[k-1] / (lengths[k] * lengths[k-1]) for k in range(3)]
    c9 = 9 / 16 * hbar * omega0 * volume**3
    return c9 * (1 + 3 * np.prod(cosines)) / np.prod(lengths)**3


pair = equal_system([[0, 0, 0], [0, 0, spacing]])
x = volume / spacing**3
pair_squared = normal_modes(*pair)
expected = omega0**2 * np.sort([1 - 2*x, 1 - x, 1 - x, 1 + x, 1 + x, 1 + 2*x])
assert np.allclose(pair_squared, expected, rtol=1e-10)
pair_shift, pair_integral = mode_shift(pair), integral_shift(pair)
assert close(pair_integral, pair_shift, 1e-9)

# ---- London law for an unequal distant pair
far_R = 3.0
far_pair = (np.array([[0, 0, 0], [0, 0, far_R]]) * nm, np.arange(2),
            cluster[2][:2], mass4[:2], omega4[:2])
london_unequal = (-1.5 * hbar * omega4[0] * omega4[1] / (omega4[0] + omega4[1])
                  * volume4[0] * volume4[1] / far_R**6)
assert close(mode_shift(far_pair), london_unequal, 1e-5)
c6 = 0.75 * energy_quantum * volume**2
london_pair = -c6 / spacing**6 * eV

# ---- triple-dipole law for a distant scalene triangle
far_triangle = [[0, 0, 0], [2.5, 0, 0], [0.9, 2.4, 0]]
far_remainder = mode_shift(equal_system(far_triangle)) - pair_sum(far_triangle)
assert close(far_remainder, triple_dipole(far_triangle), 1e-2)

# ---- trimers at the example spacing, and the order-by-order series
trimers = {"triangle": [[0, 0, 0], [spacing, 0, 0], [spacing/2, spacing*np.sqrt(3)/2, 0]],
           "line": [[0, 0, 0], [0, 0, spacing], [0, 0, 2 * spacing]]}
trimer_data = {}
for name, points in trimers.items():
    system = equal_system(points)
    total, integral, pairs = mode_shift(system), integral_shift(system), pair_sum(points)
    assert close(integral, total, 1e-9)
    trimer_data[name] = (total, integral, pairs, total - pairs, triple_dipole(points))
line = equal_system(trimers["line"])
coupling_radius = np.max(np.abs(normal_modes(*line) / omega0**2 - 1))
assert coupling_radius < 1
orders = {n: order_shift(line, n) for n in range(1, 17)}
assert abs(orders[1]) < 1e-12 * abs(orders[2])
assert close(sum(orders.values()), trimer_data["line"][0], 1e-8)

# ---- stability limit, and the finite but meaningless integral below it
R_limit = (2 * volume)**(1 / 3)
assert normal_modes(*equal_system([[0, 0, 0], [0, 0, 1.001 * R_limit]])).min() > 0
assert normal_modes(*equal_system([[0, 0, 0], [0, 0, 0.999 * R_limit]])).min() < 0
R_bad = 0.25
bad = equal_system([[0, 0, 0], [0, 0, R_bad]])
bad_squared, T_bad = normal_modes(*bad), dipole_tensor(bad[0])
assert np.sum(bad_squared < 0) == 1 and log_det(0.0, bad, T_bad)[0] < 0
zero_at = np.sqrt(-bad_squared.min()) / omega0
pieces = ((0, zero_at), (zero_at, 3.0), (3.0, np.inf))
bad_integral = hbar * omega0 / (2 * np.pi) * sum(
    quad(lambda y: log_det(y * omega0, bad, T_bad)[1], lo, hi, limit=200)[0]
    for lo, hi in pieces)
stable_only = 0.5 * hbar * (np.sqrt(bad_squared[bad_squared > 0]).sum() - 6 * omega0)
assert close(bad_integral, stable_only, 1e-5)

# ---- dipole-quadrupole coefficient from the Coulomb expansion
# lengths in sqrt(hbar/(m omega)), so each coordinate has variance 1/2
r1, r2 = sp.symbols("x1 y1 z1"), sp.symbols("x2 y2 z2")


def harmonic(order, v):
    square = sum(c**2 for c in v)
    if order == 2:
        return (3 * v[2]**2 - square) / 2
    return -(5 * v[2]**3 - 3 * v[2] * square) / 2


def mean_square(order):
    difference = [b - a for a, b in zip(r1, r2)]
    coupling = (harmonic(order, difference) - harmonic(order, r2)
                - harmonic(order, [-a for a in r1]))
    total = sp.Integer(0)
    for powers, coefficient in sp.Poly(sp.expand(coupling**2), *r1, *r2).terms():
        if all(p % 2 == 0 for p in powers):
            total += coefficient * sp.prod([sp.factorial2(p - 1) / sp.Integer(2)**(p // 2)
                                            for p in powers])
    return total


# intermediate states lie 2 and 3 quanta above the ground state
c8_over_c6 = (mean_square(3) / 3) / (mean_square(2) / 2)
assert c8_over_c6 == 5
width_squared = hbar / (m_e * omega0) / nm**2
quadrupole_ratio = float(c8_over_c6) * width_squared / spacing**2

# ---- other neglected effects
retardation = (omega0 * spacing * nm / const.c)**2
thermal = const.k * temperature
softest = hbar * np.sqrt(pair_squared.min())
occupation = 1 / np.expm1(softest / thermal)
basis = "def2-tzvp"


def hartree_fock(second_atom):
    molecule = gto.M(atom=f"Mg 0 0 0; {second_atom} 0 0 {10 * spacing}",
                     basis=basis, verbose=0)
    solver = scf.RHF(molecule)
    solver.conv_tol = 1e-10
    energy = solver.kernel()
    assert solver.converged
    return energy


hartree = const.physical_constants["Hartree energy"][0]
hf_interaction = (hartree_fock("Mg") - 2 * hartree_fock("ghost-Mg")) * hartree

# ---- output
print(f"Fock ground-state shift (hbar=1, w=1, 1.6, coupling -0.5): {fock_shift:.8f}")
print(f"  same from integral: {fock_integral:.8f}")
print(f"irregular 4-site cluster, modes: {cluster_modes/meV:.6f} meV")
print(f"  same from integral: {cluster_integral/meV:.6f} meV")
print(f"7 oscillators on 4 sites, 21 modes: {multi_modes/meV:.6f} meV")
print(f"  same from 12x12 determinant: {multi_integral/meV:.6f} meV")
print(f"integrand ratio on doubling large u: {tail_ratio:.4f}")
print(f"example polarisability volume: {volume:.3f} nm^3")
print(f"example static polarisability: {four_pi_eps0*volume*nm**3:.4e} C m^2/V")
print(f"example quantum hbar*omega: {energy_quantum:.2f} eV")
print(f"example spacing R: {spacing:.2f} nm")
print(f"coupling volume/R^3: {x:.6f}")
print("pair mode quanta: " + " ".join(f"{hbar*np.sqrt(s)/eV:.5f}" for s in pair_squared) + " eV")
T_example = dipole_tensor(pair[0])
for multiple in (0, 1, 2, 4):
    value = log_det(multiple * omega0, pair, T_example)[1]
    print(f"pair ln det at u = {multiple} omega: {value:.6e}")
print(f"pair shift, modes: {pair_shift/meV:.6f} meV")
print(f"pair shift, integral: {pair_integral/meV:.6f} meV = {pair_integral:.5e} J")
print(f"pair C6: {c6:.4e} eV nm^6")
print(f"pair London energy: {london_pair/meV:.6f} meV")
for name, (total, integral, pairs, rest, triple) in trimer_data.items():
    print(f"{name} shift, modes: {total/meV:.6f} meV")
    print(f"{name} shift, integral: {integral/meV:.6f} meV = {integral:.5e} J")
    print(f"{name} sum of pair shifts: {pairs/meV:.6f} meV")
    print(f"{name} non-additive remainder: {rest/meV:.6f} meV")
    print(f"{name} triple-dipole law: {triple/meV:.6f} meV")
print(f"line spectral radius of coupling: {coupling_radius:.5f}")
for n in (2, 3, 4):
    print(f"line order {n}: {orders[n]/meV:.6f} meV")
print(f"far triangle remainder / triple-dipole law: {far_remainder/triple_dipole(far_triangle):.5f}")
print(f"pair stability limit: {R_limit:.4f} nm")
print(f"unstable pair at {R_bad:.2f} nm, lowest (Omega/omega)^2: {bad_squared.min()/omega0**2:.4f}")
print(f"  determinant vanishes at u/omega: {zero_at:.4f}")
print(f"  integral of ln|det|: {bad_integral/eV:.5f} eV")
print(f"  sum over stable modes only: {stable_only/eV:.5f} eV")
print(f"Drude length sqrt(hbar/(m_e omega)): {np.sqrt(width_squared):.4f} nm")
print(f"dipole-quadrupole / London energy: {quadrupole_ratio:.4f}")
print(f"retardation parameter (omega R/c)^2: {retardation:.3e}")
print(f"temperature: {temperature:.0f} K, kT: {thermal/meV:.2f} meV")
print(f"thermal occupation of softest pair mode: {occupation:.2e}")
print(f"|pair shift| / kT: {abs(pair_shift)/thermal:.4f}")
print(f"Mg pair RHF/{basis} interaction, counterpoise: {hf_interaction/meV:.3f} meV")
print("tests ok")
```

Printed output:

```
Fock ground-state shift (hbar=1, w=1, 1.6, coupling -0.5): -0.04189813
  same from integral: -0.04189813
irregular 4-site cluster, modes: -112.802245 meV
  same from integral: -112.802245 meV
7 oscillators on 4 sites, 21 modes: -124.161206 meV
  same from 12x12 determinant: -124.161206 meV
integrand ratio on doubling large u: 15.9920
example polarisability volume: 0.010 nm^3
example static polarisability: 1.1127e-39 C m^2/V
example quantum hbar*omega: 4.50 eV
example spacing R: 0.60 nm
coupling volume/R^3: 0.046296
pair mode quanta: 4.28661 4.39460 4.39460 4.60299 4.60299 4.70372 eV
pair ln det at u = 0 omega: -1.290165e-02
pair ln det at u = 1 omega: -3.217608e-03
pair ln det at u = 2 omega: -5.144695e-04
pair ln det at u = 4 omega: -4.449905e-05
pair shift, modes: -7.248392 meV
pair shift, integral: -7.248392 meV = -1.16132e-21 J
pair C6: 3.3750e-04 eV nm^6
pair London energy: -7.233796 meV
triangle shift, modes: -21.449642 meV
triangle shift, integral: -21.449642 meV = -3.43661e-21 J
triangle sum of pair shifts: -21.745176 meV
triangle non-additive remainder: 0.295534 meV
triangle triple-dipole law: 0.345364 meV
line shift, modes: -14.703974 meV
line shift, integral: -14.703974 meV = -2.35584e-21 J
line sum of pair shifts: -14.609816 meV
line non-additive remainder: -0.094159 meV
line triple-dipole law: -0.062793 meV
line spectral radius of coupling: 0.13686
line order 2: -14.580621 meV
line order 3: -0.062793 meV
line order 4: -0.059054 meV
far triangle remainder / triple-dipole law: 0.99802
pair stability limit: 0.2714 nm
unstable pair at 0.25 nm, lowest (Omega/omega)^2: -0.2800
  determinant vanishes at u/omega: 0.5292
  integral of ln|det|: -1.63976 eV
  sum over stable modes only: -1.63976 eV
Drude length sqrt(hbar/(m_e omega)): 0.1301 nm
dipole-quadrupole / London energy: 0.2352
retardation parameter (omega R/c)^2: 1.872e-04
temperature: 800 K, kT: 68.94 meV
thermal occupation of softest pair mode: 9.90e-28
|pair shift| / kT: 0.1051
Mg pair RHF/def2-tzvp interaction, counterpoise: 1.445 meV
tests ok
```
